# Gate control and phase rigidity in a two-terminal Aharonov–Bohm ring

**The argument under comment**

The author considers a phase-coherent ring with two leads and a gate over one arm. With \(\varphi=2\pi\Phi/(h/e)\) for flux \(\Phi\), the transmission is written as a sum over two paths,

\[
T=|t_1+t_2e^{i\varphi}|^2=|t_1|^2+|t_2|^2+2|t_1t_2|\cos(\varphi+\delta),
\]

where \(\delta=\arg t_2-\arg t_1\). The gate changes \(\delta\) continuously, so the author concludes that it shifts the conductance oscillation continuously and that the shift measures the phase acquired under the gate. As support, the author follows one conductance maximum and finds that it moves smoothly with gate voltage.

The algebra is correct. The question is whether a ring with only two terminals can have such a transmission. Reversing the flux in the formula gives

\[
T(\varphi)-T(-\varphi)=2|t_1t_2|\,[\cos(\varphi+\delta)-\cos(-\varphi+\delta)]=-4|t_1t_2|\sin\delta\,\sin\varphi ,
\]

which is nonzero for general \(\delta\). This difference can be compared with what scattering theory permits.

**What two terminals permit**

Let \(S_{mn}\) be the amplitude from incoming mode \(n\) to outgoing mode \(m\), normalized to unit flux. Let \(T_{ji}\) be the sum of \(|S_{mn}|^2\) over modes \(n\) in lead \(i\) and \(m\) in lead \(j\), let \(R_{ii}\) be the corresponding reflection, and let \(N_i\) be the number of open modes. Current conservation makes \(S\) unitary. Summing \(|S_{mn}|^2\) over the columns, and then over the rows, that belong to lead 1 gives

\[
R_{11}+T_{21}=N_1,\qquad R_{11}+T_{12}=N_1 .
\]

Hence \(T_{21}(B)=T_{12}(B)\) at the same field.

The second ingredient is reciprocity. Assume that reversing all magnetic sources conjugates the Hamiltonian, \(H(-B)=H(B)^*\), and that spin merely doubles the conductance. The equilibrium electrostatic potential, being part of \(H\), is then taken as even in \(B\). If a state at field \(B\) has incoming amplitudes \(c\) and outgoing amplitudes \(d=S(B)c\), its complex conjugate is a state at \(-B\) with the same energy. Conjugation exchanges incoming and outgoing waves, so \(c^*=S(-B)d^*\). But \(d^*=S(B)^*c^*\), and unitarity gives \([S(B)^*]^{-1}=S(B)^T\). Therefore

\[
S(-B)=S(B)^T,\qquad T_{21}(-B)=T_{12}(B)=T_{21}(B).
\]

The linear conductance is \(G=(2e^2/h)\int(-f')\,T_{21}\,dE\), with \(f\) the Fermi function, so it is even too. If \(T\) is also periodic in \(\varphi\), its Fourier series has no sine terms:

\[
T=a_0+a_1\cos\varphi+a_2\cos2\varphi+\cdots
\]

The fundamental has phase 0 if \(a_1>0\) and phase \(\pi\) if \(a_1<0\). A gate can change the phase only by taking \(a_1\) through zero. The two-slit formula with general \(\delta\) is thus excluded: it omits the waves that reach a junction and return into the ring.

The argument uses neither symmetric arms nor a single mode. It was tested on a disordered two-dimensional lattice ring with two open modes per lead, field penetrating the arms, and six gate settings. The largest \(|T(B)-T(-B)|\) was \(3\times10^{-15}\), which is rounding error. The probability for a single pair of modes changed by up to 0.64: it is the sum over modes that is even.

**A ring that includes the returning waves**

Take single-mode wires of equal mass, with wavenumber \(q\) in the leads, \(k\) in the free arm and \(\kappa\) in the gated arm. The arm lengths are \(L_1,L_2\), and \(\alpha=kL_1\), \(\beta=\kappa L_2\). At each junction the wave is continuous and the outgoing gauge-covariant derivatives sum to zero, which conserves current.

On an arm of wavenumber \(p\), length \(L\) and magnetic phase \(\theta\), running from junction \(a\) to junction \(b\), write \(\psi=e^{i\chi(x)}u(x)\) with \(\chi(0)=0\) and \(\chi(L)=\theta\). The covariant derivative is then \(e^{i\chi}u'\), and \(u''=-p^2u\). Matching the end values gives

\[
u(x)=\frac{\psi_a\sin p(L-x)+e^{-i\theta}\psi_b\sin px}{\sin pL}.
\]

The derivatives pointing out of the junctions into the arm are

\[
\begin{aligned}
u'(0)&=-p\cot(pL)\,\psi_a+\frac{p\,e^{-i\theta}}{\sin pL}\psi_b,\\
-e^{i\theta}u'(L)&=-p\cot(pL)\,\psi_b+\frac{p\,e^{i\theta}}{\sin pL}\psi_a .
\end{aligned}
\]

Put the whole flux phase on the gated arm and define

\[
C=k\cot\alpha+\kappa\cot\beta,\qquad
F=\frac{k}{\sin\alpha}+\frac{\kappa}{\sin\beta}e^{-i\varphi},\qquad W=|F|^2 .
\]

In the input lead, at distance \(y\) from the junction, the wave is \(e^{-iqy}+re^{iqy}\). Since \(\psi_a=1+r\), its outward derivative at \(y=0\) is \(iq(r-1)=iq(\psi_a-2)\). In the output lead the wave is \(te^{iqy}\), with \(\psi_b=t\) and outward derivative \(iq\psi_b\). The junction conditions become

\[
(iq-C)\psi_a+F\psi_b=2iq,\qquad F^*\psi_a+(iq-C)\psi_b=0 .
\]

The second gives \(\psi_a=-(iq-C)\psi_b/F^*\). Inserting this in the first and multiplying by \(F^*\),

\[
t=\frac{2iqF^*}{W-(iq-C)^2}=\frac{2iqF^*}{W-C^2+q^2+2iqC},
\]

\[
T=\frac{4q^2W}{(W-C^2+q^2)^2+4q^2C^2}.
\]

The flux enters only through \(W\), which contains \(\cos\varphi\) but not \(\sin\varphi\).

To remove the apparent singularities at zeros of the sines, let \(P=\sin\alpha\sin\beta\). Because \(1/\sin^2\alpha-\cot^2\alpha=1\), and likewise for \(\beta\),

\[
W-C^2=k^2+\kappa^2+\frac{2k\kappa(\cos\varphi-\cos\alpha\cos\beta)}{P}.
\]

Define \(N=P^2W\), \(Q=PC\) and \(X=P(W-C^2+q^2)\). Multiplying numerator and denominator of \(T\) by \(P^2\) gives

\[
T=\frac{4q^2N}{X^2+4q^2Q^2},
\]

\[
\begin{aligned}
N&=k^2\sin^2\beta+\kappa^2\sin^2\alpha+2k\kappa\sin\alpha\sin\beta\cos\varphi,\\
X&=2k\kappa(\cos\varphi-\cos\alpha\cos\beta)+(k^2+\kappa^2+q^2)\sin\alpha\sin\beta,\\
Q&=k\cos\alpha\sin\beta+\kappa\sin\alpha\cos\beta .
\end{aligned}
\]

For \(k=1\), \(\kappa=0.8\), \(q=1.1\), \(L_1=2.3\), \(L_2=3.1\), a finite-difference solution of the Schrödinger equation at five flux values differed from this \(T\) by at most \(1\times10^{-5}\).

**Why a moving maximum is not evidence**

Subtract \(T\) from one, using the form in \(W\). The numerator of \(1-T\) is

\[
(W-C^2+q^2)^2+4q^2C^2-4q^2W=(W-C^2+q^2)^2-4q^2(W-C^2)=(W-C^2-q^2)^2 .
\]

Transmission is therefore perfect when \(W=C^2+q^2\). With the expression for \(W-C^2\), this condition reads

\[
\cos\varphi_*=\cos\alpha\cos\beta-\frac{k^2+\kappa^2-q^2}{2k\kappa}\sin\alpha\sin\beta ,
\]

provided the right side lies between \(-1\) and 1. For \(q=k\) the fraction is \(\kappa/(2k)\). If \(\sin\alpha\ne0\) and \(\kappa\le2k\), the magnitude of the right side is then at most \(|\cos\alpha\cos\beta|+|\sin\alpha\sin\beta|\le1\), so a solution exists at every gate setting in that range.

The author's maximum can thus move continuously, but it has a partner at \(-\varphi_*\) that moves the opposite way. Following one member of the pair hides the symmetry. The position of a maximum and the phase of the fundamental harmonic are different quantities.

**Where the phase jumps**

Let \(\beta\) increase by \(\pi\) at fixed \(\kappa\). Both \(\sin\beta\) and \(\cos\beta\) change sign, so

\[
N(\varphi)\to N(\varphi+\pi),\qquad X(\varphi)\to-X(\varphi+\pi),\qquad Q\to-Q .
\]

Hence \(T(\varphi)\to T(\varphi+\pi)\) and \(a_1\to-a_1\). If \(\sin\alpha\ne0\), the denominator of \(T\) does not vanish: for \(P\ne0\), \(Q=0\) means \(C=0\) and then \(X=P(W+q^2)\ne0\), while for \(\sin\beta=0\), \(Q=\pm\kappa\sin\alpha\ne0\). So \(a_1\) varies continuously and must pass through zero between \(\beta\) and \(\beta+\pi\). The phase jumps there because an amplitude changes sign; the conductance itself does not jump.

**Numbers for a semiconductor ring**

Take effective mass 0.067 electron masses, kinetic energy \(E=5\) meV, radius 500 nm and temperature 50 mK, with \(q=k\). Each arm has length \(L=\pi\times500\ \mathrm{nm}=1571\) nm, and \(kL=147.293\) rad. The gate covers one whole arm and reduces its phase by \(\Delta=(k-\kappa)L\). With speed \(v=\hbar k/m\), the required potential energy is

\[
U=E-\frac{\hbar^2\kappa^2}{2m}=\frac{\hbar v}{L}\Delta-\frac{E}{(kL)^2}\Delta^2 .
\]

For \(\Delta=\pi/2\) and \(\hbar v/L=67.89\ \mu\mathrm{eV}\), this is \(106.6-0.6\approx106\ \mu\mathrm{eV}\).

The two-slit formula predicts the phase \(\delta=-\Delta\), since the gate reduces the phase accumulated in the arm that carries \(e^{i\varphi}\). (The program calls \(\Delta\) the delay; the header of its output equates this with the two-slit phase, which is correct only in magnitude.) The table gives \(a_1\) at 50 mK; the other columns are for zero temperature. "Drained" refers to a ring with an additional grounded lead at the middle of each arm, discussed below. Its phase is written without the 360° wrap.

| \(\Delta\) (°) | \(a_1\) | closed phase (°) | drained phase (°) | \(\varphi_*\) (°) |
|---:|---:|---:|---:|---:|
| 0 | 0.54 | 0 | 0 | 36 |
| 45 | 0.31 | 0 | −29 | 77 |
| 90 | −0.17 | 180 | −68 | 120 |
| 135 | −0.38 | 180 | −126 | 158 |
| 180 | −0.54 | 180 | −219 | 144 |
| 225 | −0.31 | 180 | −271 | 103 |
| 270 | 0.17 | 0 | −308 | 61 |
| 315 | 0.38 | 0 | −335 | 23 |
| 360 | 0.54 | 0 | −359 | 35 |

At \(\Delta=0\) the arms are equal and \(\cos\varphi_*=1-\tfrac32\sin^2(147.293)=0.81\), which gives the first entry, 36°. Over the first two gate steps of 45°, the maximum at \(+\varphi_*\) moves by 41° and 43°. That looks much like the two-slit shift, yet the fundamental has merely changed sign. At \(\Delta=90^\circ\) the two-slit formula puts its maximum at \(\varphi=90^\circ\) and its minimum at \(-90^\circ\); the closed ring has \(T=0.806\) at both.

At 50 mK the jumps occur at \(\Delta=73.2^\circ\) and \(253.2^\circ\), 180° apart as the fixed-\(\kappa\) argument suggests. There \(a_2\approx-0.23\) while \(a_1=0\), so the second harmonic, with period \(h/2e\), remains. The jump positions depend on \(kL\): a 1% change of energy alters \(kL\) by about 0.7 rad. They are properties of the chosen ring and not general predictions.

The largest \(|a_1|\) in the sweep is 0.544, or \(0.544\times77.48\ \mu\mathrm S\approx42\ \mu\mathrm S\). Warming from zero temperature to 50 mK changes \(a_1\) by up to 0.08. At \(\Delta=135^\circ\) it raises \(|a_1|\) from 0.34 to 0.38: thermal averaging mixes transmissions at neighbouring energies and need not reduce this harmonic at every gate setting.

**What would allow a continuous shift**

With grounded drains 3 and 4, the row and column sums for lead 1 give

\[
T_{21}-T_{12}=(T_{13}+T_{14})-(T_{31}+T_{41}),
\]

which need not vanish. Reciprocity still holds, but \(T_{21}\) alone need not be even. In the table the drained phase makes almost a full turn. It is not a faithful reading of \(\Delta\), however: it departs from \(-\Delta\) by up to 46° at the listed points. More terminals permit a continuous phase; they do not by themselves create a two-slit experiment.

Loss of coherence alone is different. Model it by a voltage probe \(p\) that draws no net current. In units of \(2e^2/h\), write \(I_i=\sum_jg_{ij}V_j\), with \(g_{ii}=N_i-R_{ii}\) and \(g_{ij}=-T_{ij}\) for \(i\ne j\). Setting \(I_p=0\) eliminates \(V_p\):

\[
\tilde g_{ij}=g_{ij}-\frac{g_{ip}g_{pj}}{g_{pp}},\qquad
-\tilde g_{21}=T_{21}+\frac{T_{2p}T_{p1}}{T_{p1}+T_{p2}} .
\]

Since \(g(-B)=g(B)^T\), also \(\tilde g(-B)=\tilde g(B)^T\). Equal voltages drive no current and total current is conserved, so the rows and columns of the \(2\times2\) matrix \(\tilde g\) sum to zero. Its off-diagonal elements are then equal, and the conductance is even. In the lattice ring the probe left \(G\) even to rounding, whereas using the same contact as a grounded drain gave differences in \(T_{21}\) up to 0.41.

A magnetic source that is not reversed with the applied field also breaks the condition. A fixed magnetic phase on one lattice bond gave differences up to 0.08. A uniform residual field is simpler: it displaces the symmetry point by the same amount at every gate setting. With the ring's period of 5.27 mT, 1 mT of residual field appears as a constant offset of 68° in magnitude, added to a phase that still jumps between 0 and 180°.

**Bearing on real devices**

The parameters are rough values in the regime of GaAs/AlGaAs rings, but ideal junctions and a single clean mode are strong simplifications. For a 50 nm hard-wall arm the subband spacing is 6.7 meV, above the 5 meV kinetic energy; a wider arm may carry several modes. At a rough mobility of \(10^6\ \mathrm{cm^2/Vs}\) the arm is a quarter of a mean free path long, so scattering can alter \(a_1\) and move the jumps. A rough coherence length of 10 μm multiplies the one-pass interference term by 0.85. Additional modes and elastic scattering leave the evenness intact, and so does loss of coherence when it is described by voltage probes. All of this concerns the two-terminal conductance, with the voltage read at the current contacts. A four-probe resistance, read between separate probes attached within the coherent region, need not be even: reciprocity relates it only to the resistance at \(-B\) with current and voltage contacts exchanged. The factor 0.85 is only an estimate of size: inserted in the wave equation as damping, it would remove current, as grounded drains do, and \(T\) need no longer be even.

Strict periodicity is less secure. Between the inner and outer edges of the arms, the enclosed flux differs by about 20% of the ring flux. An even signal such as \(\cos[(1+\epsilon)\varphi]=\cos(\varphi+\epsilon\varphi)\) has a local phase that drifts away from zero field. The phase should therefore be judged from a field range symmetric about \(B=0\).

Finite bias can break evenness if the charge response, and hence the potential, has a part odd in \(B\). If a bias of 1 μV shifted the whole gated arm by 1 μeV, \(T\) averaged at 50 mK would change by up to 0.017 in the sweep, about 3% of the largest \(|a_1|\); at zero temperature the change is roughly ten times larger. This sets a scale for the effect away from the jumps; the odd part itself was not calculated. Near a jump \(a_1\) vanishes, so even a small sine term can dominate the fundamental and turn the jump into a steep but continuous change of phase.

**Requested revision**

The claim of a continuous phase shift should be withdrawn for the two-terminal ring. The author should show both field directions, extract \(a_1\) with its sign, and report the gate settings at which it vanishes. If the phase under the gate is the intended quantity, the analysis needs a multi-terminal geometry and a calculation of how far its measured phase departs from the two-slit value. The numerical output below gives the values used here.

## Values computed for the example and the checks

```
Disordered 2D ring, 6 gates, largest deviations:
 unitarity 4e-15, reciprocity 6e-15
 T(B)-T(-B): two terminals 3e-15
 T(B)-T(-B): with voltage probe 3e-15
 T(B)-T(-B): single mode pair 0.6355
 T(B)-T(-B): third terminal drains 0.4083
 T(B)-T(-B): unreversed magnetic phase 0.0830
Formula minus finite-difference ring, largest: 9.8e-06
Finite-difference T at predicted maximum: 1.000000
Mass 0.067 m_e, energy 5.0 meV, T 50 mK
Radius 500 nm, arm width 50 nm, arm 1570.8 nm
Wavenumber 0.09377 1/nm, wavelength 67.0 nm
Phase along ungated arm 147.293 rad, speed 1.620e+05 m/s
Field period 5.266 mT, 2e^2/h = 77.481 uS
delay=two-slit phase(deg), U(ueV), a1(0 K), a1(50 mK),
 closed phase, drained phase, peak +-phi* (deg):
   0    0.0  0.5605  0.5408    0     0.0   35.7
  45   53.2  0.3118  0.3084    0   -29.2   77.1
  90  106.1 -0.1812 -0.1713  180   -67.6  119.7
 135  158.7 -0.3425 -0.3817  180  -125.8  157.6
 180  211.0 -0.5610 -0.5410  180   140.9  144.4
 225  263.1 -0.3096 -0.3062  180    88.9  103.1
 270  314.8  0.1797  0.1698    0    51.9   60.5
 315  366.3  0.3488  0.3822    0    25.4   22.7
 360  417.5  0.5615  0.5412    0     0.5   35.5
At delay 90 deg, T at phi = +90 and -90 deg (0 K):
 closed 0.80592 0.80592
 drained 0.42691 0.05468
Jumps of the phase in the sweep (50 mK): 2
 delay 73.21 deg, U 86.37 ueV, a2 -0.2320
 delay 253.21 deg, U 295.53 ueV, a2 -0.2273
Largest |a1| at 50 mK 0.5438 = 42.13 uS
Sizes of neglected or limiting effects:
 kT 4.31 ueV, hbar*speed/arm 67.89 ueV
 largest thermal change of a1 0.0823
 hard-wall subband spacing 6.73 meV
 flux spread across arm / ring flux 0.20
 Zeeman energy at one field period 0.134 ueV
 rough coherence length 10 um, one-pass factor 0.855
 rough mobility 1e+06 cm2/Vs, mean free path 6.17 um
 arm length / mean free path 0.255
 T change if 1 uV bias shifts gated arm fully: 0.0168
```
